# The Hubbard Dimer in G0W0 and the Bethe-Salpeter Equation

## The problem

Two electrons occupy two sites with hopping $-t$ and on-site repulsion $U$, where $t,U>0$:

$$H=-t\sum_\sigma\left(c_{1\sigma}^\dagger c_{2\sigma}+c_{2\sigma}^\dagger c_{1\sigma}\right)+U\sum_{i=1,2} n_{i\uparrow}n_{i\downarrow}.$$

Energies are measured in units of $t$ whenever numbers are given. The approximations are as follows.

- $G_0$ is the restricted Hartree-Fock propagator.
- $W$ is the interaction screened in the direct random-phase approximation (RPA), built from $G_0$.
- The quasiparticle equation is solved without linearization.
- The Bethe-Salpeter equation (BSE) uses the static $W(\omega=0)$.

For real orbitals and a site matrix $V$, write $V(pq|rs)=\sum_{ij}\phi_p(i)\phi_q(i)V_{ij}\phi_r(j)\phi_s(j)$. The symbol $(pq|rs)$ without a prefix refers to the bare interaction.

## Part (a): mean field

**Question.** Write the repulsion as a spin-independent interaction. Find the Hartree-Fock orbitals, their energies and the bare integrals.

**Answer.** Let $n_i=n_{i\uparrow}+n_{i\downarrow}$. Since $n_{i\sigma}^2=n_{i\sigma}$, we have $n_i^2=n_i+2n_{i\uparrow}n_{i\downarrow}$, so

$$Un_{i\uparrow}n_{i\downarrow}=\tfrac U2\left(n_i^2-n_i\right).$$

This is the two-body interaction $v_{ij}=U\delta_{ij}$ acting between all spins, with the term $-Un_i/2$ cancelling the self-interaction $Un_i/2$ contained in $\tfrac U2 n_i^2$.

In the symmetric mean field each site holds half an electron of each spin. The Hartree potential is $U(\tfrac12+\tfrac12)=U$ and the exchange potential is $-U/2$. The Fock matrix therefore has $U/2$ on its diagonal and $-t$ off it. Its eigenvectors are

$$\phi_v=\tfrac1{\sqrt2}(1,1),\qquad \phi_c=\tfrac1{\sqrt2}(1,-1),$$

with $\varepsilon_v=U/2-t$ and $\varepsilon_c=U/2+t$. The bonding orbital $v$ is filled, the antibonding orbital $c$ is empty, and the gap is $2t$.

The orbital products are

$$\phi_v^2=\phi_c^2=e=(\tfrac12,\tfrac12),\qquad \phi_v\phi_c=\rho=(\tfrac12,-\tfrac12).$$

Since $e\cdot e=\rho\cdot\rho=\tfrac12$ and $e\cdot\rho=0$,

$$(vv|cc)=(vc|vc)=\tfrac U2,\qquad (vv|vc)=0.$$

## Part (b): screening

**Question.** Find the RPA pole and the static elements $W(vv|cc)$ and $W(vc|vc)$. Explain why they differ.

**Answer.** The transition $v\to c$ has energy $2t$ and occurs for two spins, so

$$\chi_{0,ij}(\omega)=2\rho_i\rho_j\left[\frac1{\omega-2t}-\frac1{\omega+2t}\right]=\rho_i\rho_j\frac{8t}{\omega^2-4t^2}.$$

The screened interaction obeys $W=v+v\chi_0W$, or $W=(1-v\chi_0)^{-1}v$.

For the uniform density, $\chi_0e=0$ because $\rho\cdot e=0$. Then $We=Ue$ at every frequency, and

$$W(vv|cc)=e\cdot We=\tfrac U2 .$$

A uniform potential cannot move charge between the sites, so nothing screens this element.

For the odd density, $\rho\cdot\rho=\tfrac12$ gives $\chi_0\rho=\rho\,4t/(\omega^2-4t^2)$. Hence

$$W(vc|vc;\omega)=\frac{U/2}{1-4tU/(\omega^2-4t^2)}=\frac U2\,\frac{\omega^2-4t^2}{\omega^2-\Omega^2},$$

$$\Omega=\sqrt{4t^2+4tU}.$$

The pole $\Omega$ is the RPA energy of charge oscillation between the sites. At $\omega=0$,

$$w\equiv W(vc|vc;0)=\frac U2\,\frac{4t^2}{4t^2+4tU}=\frac{Ut}{2(t+U)}.$$

For large $U$, $w$ saturates at $t/2$, while the uniform element grows as $U/2$.

## Part (c): the quasiparticle gap

**Question.** Derive the $G_0W_0$ self-energy and the quasiparticle gap $D$.

**Answer.** The bare part of $W$ gives the exchange already contained in Hartree-Fock. The remainder in the odd channel is

$$W(vc|vc;\omega)-\frac U2=\frac U2\,\frac{\Omega^2-4t^2}{\omega^2-\Omega^2}=\frac{2tU^2}{\omega^2-\Omega^2}.$$

Since $\frac1{\omega-\Omega}-\frac1{\omega+\Omega}=\frac{2\Omega}{\omega^2-\Omega^2}$, its time-ordered form is

$$W_c(\omega)=M^2\left[\frac1{\omega-\Omega+i\eta}-\frac1{\omega+\Omega-i\eta}\right],\qquad M^2=\frac{tU^2}{\Omega}.$$

The correlation self-energy is $\Sigma_c(\omega)=\frac i{2\pi}\int d\omega'\,G_0(\omega+\omega')W_c(\omega')$. As only the odd density is screened, an electron in $v$ couples to the intermediate orbital $c$, and one in $c$ couples to $v$. Off-diagonal elements between $v$ and $c$ vanish by parity. Thus

$$\Sigma_v(\omega)=\frac i{2\pi}\int d\omega'\,\frac{W_c(\omega')}{\omega+\omega'-\varepsilon_c+i\eta}.$$

In the upper half-plane the integrand has one pole, at $\omega'=-\Omega+i\eta$, with residue $-M^2/(\omega-\Omega-\varepsilon_c)$. The prefactor is $\frac i{2\pi}\,2\pi i=-1$, so

$$\Sigma_v(\omega)=\frac{M^2}{\omega-\varepsilon_c-\Omega}.$$

For $\Sigma_c$ in the antibonding orbital, the propagator is $1/(\omega+\omega'-\varepsilon_v-i\eta)$, whose pole lies in the upper half-plane. Closing below encloses only $\omega'=\Omega-i\eta$. The prefactor is $\frac i{2\pi}(-2\pi i)=+1$, and the antibonding self-energy is $M^2/(\omega-\varepsilon_v+\Omega)$.

Set $\omega=\varepsilon_v+x$ in the bonding quasiparticle equation. With $\varepsilon_c-\varepsilon_v=2t$ it becomes $x(x-2t-\Omega)=M^2$. The root that vanishes with $M$ is

$$x=\tfrac12\left[2t+\Omega-\sqrt{(2t+\Omega)^2+4M^2}\right]<0.$$

The other root is a satellite. For the antibonding level, $\omega=\varepsilon_c+y$ gives $y(y+2t+\Omega)=M^2$, hence $y=-x$. The gap is

$$D=2t-2x=\sqrt{(2t+\Omega)^2+\frac{4tU^2}{\Omega}}-\Omega .$$

## Part (d): the Bethe-Salpeter energies

**Question.** For transitions $v\sigma\to c\sigma'$ and $v\tau\to c\tau'$, the resonant and coupling blocks are

$$A=D\,\delta_{\sigma\tau}\delta_{\sigma'\tau'}+\delta_{\sigma\sigma'}\delta_{\tau\tau'}(vc|vc)-\delta_{\sigma\tau}\delta_{\sigma'\tau'}W(vv|cc),$$

$$B=\delta_{\sigma\sigma'}\delta_{\tau\tau'}(vc|vc)-\delta_{\sigma\tau'}\delta_{\sigma'\tau}W(vc|vc).$$

Find the singlet and triplet energies, with and without $B$.

**Answer.** In the spin-conserving basis $(\uparrow\uparrow,\downarrow\downarrow)$,

$$A=\begin{pmatrix}D&U/2\\U/2&D\end{pmatrix},\qquad B=\begin{pmatrix}U/2-w&U/2\\U/2&U/2-w\end{pmatrix}.$$

On the diagonal of $A$, the bare exchange $+U/2$ cancels the direct attraction $-U/2$. The symmetric combination is the singlet and the antisymmetric one is a triplet component:

$$A_S=D+\tfrac U2,\quad B_S=U-w,\qquad A_T=D-\tfrac U2,\quad B_T=-w.$$

Thus $U/2$ and $w$ are the screened-interaction terms; the singlet also contains the bare exchange $U$ in both blocks. The two spin-flip transitions have diagonal $A_T$ and are coupled by $-w$. Their combinations have $B=\pm w$ and the same energy as the other triplet component.

In each channel the equations are $AX+BY=\omega X$ and $-BX-AY=\omega Y$. Adding and subtracting them gives

$$(A-B)(X-Y)=\omega(X+Y),\qquad (A+B)(X+Y)=\omega(X-Y).$$

Therefore $\omega^2=(A-B)(A+B)$, or

$$\omega_S^2=\left(D-\tfrac U2+w\right)\left(D+\tfrac{3U}2-w\right),$$

$$\omega_T^2=\left(D-\tfrac U2+w\right)\left(D-\tfrac U2-w\right).$$

The factor $A-B$ is common to both spins. A physical excitation requires $A-B>0$ and $A+B>0$. Neglecting $B$, the Tamm-Dancoff approximation (TDA), gives $A_S$ and $A_T$.

## Part (e): the exact spectrum

**Question.** Find the exact charge gap and neutral excitations. Which excitation is missing from the BSE?

**Answer.** One electron has ground energy $-t$. Three electrons always leave one site doubly occupied, and the hole hops, so their ground energy is $U-t$.

For two electrons, a triplet has one electron per site. Pauli exclusion forbids hopping, so its energy is 0. The singlets are the covalent state and the ionic states

$$|\pm\rangle=\frac{|{\uparrow\downarrow},0\rangle\pm|0,{\uparrow\downarrow}\rangle}{\sqrt2}.$$

Each of the two covalent components reaches a given ionic configuration with amplitude of size $t/\sqrt2$. They add to $\sqrt2\,t$. The even state $|+\rangle$ collects both ionic configurations, giving a coupling of size $\sqrt2\cdot\sqrt2\,t=2t$; $|-\rangle$ is uncoupled and has energy $U$. The even singlets satisfy

$$E(E-U)=4t^2,\qquad E_\pm=\frac{U\pm R}2,\qquad R=\sqrt{U^2+16t^2}.$$

The ground state is $E_-$. Subtracting it gives

$$\omega_T^{\rm ex}=\frac{R-U}2,\qquad \omega_S^{\rm ex}=U-E_-=\frac{R+U}2,\qquad E_+-E_-=R .$$

The charge gap is $(-t)+(U-t)-2E_-=R-2t$.

The excitation at $R$ is missing from the BSE. It is even under exchange of the sites, whereas $v\to c$ is odd. As $U\to0$ its energy becomes $4t$, the cost of promoting both electrons. The static BSE, built on one $v\to c$ pair, has no such state.

## Part (f): a numerical comparison

**Question.** Evaluate the results for $t=1$, $U=2$, and compare with the exact energies.

**Answer.** The RPA pole is $\Omega=\sqrt{4+8}=3.4641$, and $M^2=4/3.4641=1.1547$. The gap is

$$D=\sqrt{(2+3.4641)^2+4(1.1547)}-3.4641=2.4075,$$

against the exact 2.4721. The screened coupling is $w=2/6=0.3333$. The factors are

$$A-B=2.4075-1+0.3333=1.7408,$$

$$(A+B)_S=2.4075+3-0.3333=5.0741,$$

$$(A+B)_T=2.4075-1-0.3333=1.0741,$$

where the last digits follow from unrounded values. Thus

$$\omega_S=\sqrt{1.7408\times5.0741}=2.972,\qquad \omega_T=\sqrt{1.7408\times1.0741}=1.367.$$

The exact energies are 3.236 and 1.236. Relative to them, the BSE singlet is 8% too low and the triplet 11% too high. The TDA energies, 3.407 and 1.407, are both too high by 0.171. The two errors agree because the TDA splitting $A_S-A_T$ and the exact splitting are both $U$.

The comparison at other couplings, in units of $t$, is:

| $U/t$ | $\omega_S$ BSE | exact | $\omega_T$ BSE | exact |
|---|---|---|---|---|
| 1 | 2.536 | 2.562 | 1.625 | 1.562 |
| 2 | 2.972 | 3.236 | 1.367 | 1.236 |
| 4 | 3.505 | 4.828 | 0.943 | 0.828 |
| 6 | 3.674 | 6.606 | 0.520 | 0.606 |

Inserting the exact charge gap at $U=2$ changes the BSE energies to 3.046 and 1.434. The singlet improves but the triplet worsens, so in the triplet the gap error partly compensates the error of the static kernel.

## Part (g): weak coupling

**Question.** Set $t=1$ and expand through $U^3$. Identify the source of the second-order error.

**Answer.** From $\Omega=2\sqrt{1+U}=2+U+O(U^2)$ we get $M^2=\frac{U^2}2(1-\frac U2)+O(U^4)$ and $2+\Omega=4+U+O(U^2)$. Expanding the root of part (c), whose next correction is of order $M^4$,

$$D=2+\frac{2M^2}{2+\Omega}+O(U^4)=2+\frac{U^2}4-\frac{3U^3}{16}+O(U^4).$$

Also $w=\frac U2(1-U)+O(U^3)$. With the upper sign for the singlet, $B=\pm\frac U2+\frac{U^2}2+O(U^3)$, hence $B^2=\frac{U^2}4\pm\frac{U^3}2+O(U^4)$. Using $\sqrt{A^2-B^2}=A-B^2/(2A)+O(B^4)$ and $2A=4\pm U+O(U^2)$,

$$\frac{B^2}{2A}=\frac{U^2}{16}\pm\frac{U^3}8\mp\frac{U^3}{64}+O(U^4)=\frac{U^2}{16}\pm\frac{7U^3}{64}+O(U^4).$$

Subtracting this from $A=D\pm U/2$ gives

$$\omega_S=2+\frac U2+\frac{3U^2}{16}-\frac{19U^3}{64}+O(U^4),$$

$$\omega_T=2-\frac U2+\frac{3U^2}{16}-\frac{5U^3}{64}+O(U^4).$$

Since $R=4+U^2/8+O(U^4)$, the exact energies are $2\pm U/2+U^2/16+O(U^4)$, and the exact charge gap is $2+U^2/8+O(U^4)$.

Both BSE energies are too large by $U^2/8$, which is also the excess of the $GW$ gap. Replacing $D$ by the exact gap gives the second-order coefficient $\frac18-\frac1{16}=\frac1{16}$, as required. To this order the whole error comes from the gap.

Its origin is visible in the second-order self-energy of the bonding level. The direct term is

$$\frac{2(vc|vc)^2}{2\varepsilon_v-2\varepsilon_c}=\frac{2(U/2)^2}{-4}=-\frac{U^2}8,$$

where the factor 2 counts both spins in the screening bubble. The exchange term has the opposite sign and no spin factor, so it is $+U^2/16$. The antibonding shifts are opposite. The direct contribution to the gap is therefore $+U^2/4$, and exchange contributes $-U^2/8$. $GW$ keeps the first and omits the second, which would remove the spurious same-spin contribution.

The negative cubic terms oppose the positive quadratic errors. The full formulas show that the singlet error changes sign at $U=0.69t$ and the triplet error at $U=5.34t$.

## Part (h): strong coupling

**Question.** Determine what happens to the BSE roots as $U/t$ grows, and whether the gap or the kernel is responsible.

**Answer.** For $U\gg t$, $\Omega\simeq2\sqrt{tU}$ and $4M^2\simeq2t^{1/2}U^{3/2}$. The square root in $D$ then dominates, and

$$D\simeq\sqrt2\,t^{1/4}U^{3/4}.$$

This grows more slowly than the electron-hole attraction $U/2$, so $D-U/2$ eventually becomes negative. The leading form is approached slowly: the subtracted $\Omega$ is a relative correction $-\sqrt2\,(t/U)^{1/4}$, and at $U=100t$ the gap is only 0.66 of the leading form. It therefore fixes the eventual sign, while the thresholds below come from the full formula for $D$. The triplet factor $A+B=D-U/2-w$ is smaller than $A-B=D-U/2+w$ and reaches zero first. Numerically:

- At $U=7.35t$ the triplet energy becomes imaginary.
- At $U=12.48t$ the common factor $A-B$ changes sign and the singlet energy becomes imaginary. The singlet factor $A+B$ stays positive, because $D>2t$ and $3U/2>w$.

Beyond the second point both triplet factors are negative, so $\omega_T$ is real again. This root is spurious: the equations of part (d) give $\omega(X^2-Y^2)=(A+B)(X+Y)^2<0$, so the positive-frequency solution has negative norm.

The exact triplet energy remains positive, tending to $4t^2/U$, so the instability belongs to the approximation. To locate its cause, replace $D$ by $R-2t$. Since $w<t/2$, the smallest factor, $R-2t-U/2-w$, is positive if $R>5t/2+U/2$. Squaring this condition gives

$$\tfrac34U^2-\tfrac52tU+\tfrac{39}4t^2>0.$$

Its discriminant in $U$ is $\left(\tfrac{25}4-\tfrac{117}4\right)t^2=-23t^2$, so it holds for every $U$. With the exact gap both BSE energies stay real: the instability is due to the $GW$ gap being too small.

The kernel nevertheless remains inadequate. With the exact gap, $D\simeq U$ at strong coupling, and the BSE gives

$$\omega_S\simeq\sqrt{\tfrac U2\cdot\tfrac{5U}2}=\tfrac{\sqrt5}2U,\qquad \omega_T\simeq\tfrac U2,$$

whereas the exact energies tend to $U$ and $4t^2/U$. A correct gap removes the instability, but the static kernel still misses the low-energy spin excitation.

The numerical check compares the formulas with direct diagonalization and with a self-energy obtained by quadrature.

## Computed values

```
Worked example, energies in units of t
hopping t                               1.0000 t
repulsion U                             2.0000 t
HF energy, bonding                     -0.0000 t
HF energy, antibonding                  2.0000 t
RPA pole Omega                          3.4641 t
M^2 = t U^2 / Omega                     1.1547 t^2
G0W0 energy, bonding                   -0.2037 t
G0W0 energy, antibonding                2.2037 t
G0W0 gap                                2.4075 t
exact charge gap                        2.4721 t
direct term W(vv|cc)                    1.0000 t
bare coupling (vc|vc)                   1.0000 t
screened coupling w                     0.3333 t
A singlet = TDA singlet                 3.4075 t
B singlet                               1.6667 t
A triplet = TDA triplet                 1.4075 t
B triplet                              -0.3333 t
A-B, both spins                         1.7408 t
A+B singlet                             5.0741 t
A+B triplet                             1.0741 t
BSE singlet                             2.9720 t
exact odd singlet                       3.2361 t
BSE triplet                             1.3674 t
exact triplet                           1.2361 t
exact even singlet, not in BSE          4.4721 t
BSE singlet with exact gap              3.0460 t
BSE triplet with exact gap              1.4339 t
|<odd singlet|n1-n2|0>|                 1.0515 (no unit)
|<even singlet|n1-n2|0>|                0.0000 (no unit)
U/t  gap GW, exact | S BSE, exact | T BSE, exact (t)
  1   2.1443  2.1231 | 2.5357  2.5616 | 1.6252  1.5616
  2   2.4075  2.4721 | 2.9720  3.2361 | 1.3674  1.2361
  4   3.0245  3.6569 | 3.5051  4.8284 | 0.9432  0.8284
  6   3.6740  5.2111 | 3.6744  6.6056 | 0.5201  0.6056
Coefficients of U^0..U^3 at t = 1
GW gap          2, 0, 1/4, -3/16
exact gap       2, 0, 1/8, 0
BSE singlet     2, 1/2, 3/16, -19/64
exact singlet   2, 1/2, 1/16, 0
BSE triplet     2, -1/2, 3/16, -5/64
exact triplet   2, -1/2, 1/16, 0
2nd-order gap shift, direct             0.2500 U^2/t
2nd-order gap shift, exchange          -0.1250 U^2/t
singlet error changes sign at U         0.6942 t
triplet error changes sign at U         5.3449 t
triplet becomes imaginary at U          7.3524 t
singlet becomes imaginary at U         12.4794 t
```
